# The Supply Function for Source-Drain Tunnelling in a Two-Dimensional Channel: a program that tests the result

```python
"""Supply function for source-drain tunnelling in a two-dimensional channel.

Result under test: integrating the Fermi function f over the conserved
transverse wave number k_y gives, per unit width,
  N = integral dk_y/(2 pi) f = sqrt(m_y kT/(2 pi hbar^2)) F_{-1/2}(eta),
  eta = (mu - E_x)/kT,
and I/W = g (q/(2 pi hbar)) integral dE_x T(E_x) [N_source - N_drain].
F_j is the Fermi-Dirac integral normalized by 1/Gamma(j+1), E_x the energy
of motion along the channel, T(E_x) the transmission, g = spin x valleys.
Working units: eV, nm, free-electron masses. Source subband edge = 0 eV.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import expit

HB2 = sc.hbar**2 / sc.m_e / sc.e * 1e18       # hbar^2/m0 in eV nm^2
KB = sc.k / sc.e                              # eV/K
G0 = sc.e**2 / sc.h                           # A/V per spin and valley
TO_NA_UM = 1e12                               # A/nm -> nA/um

# Round model parameters, rough values for an ultrathin-body transistor
TEMP, LENGTH, TOP, MU, BIAS = 300.0, 5.0, 0.30, 0.05, 0.50
MX, MY, DEG = 0.20, 0.20, 4
KT = KB * TEMP
GX, GW = np.polynomial.legendre.leggauss(200)


def fd_minus_half(eta):
    """F_{-1/2} by the trapezoid rule in the square root of energy."""
    step = 0.05
    s = np.arange(0, 16, step)
    w = np.full(s.size, step)
    w[0] /= 2
    eta = np.asarray(eta, float)
    return 2 / np.sqrt(np.pi) * (expit(eta[..., None] - s**2) @ w)


def fd_polylog(order, eta):
    """Fermi-Dirac integral from the polylogarithm."""
    return float(mp.re(-mp.polylog(order + 1, -mp.exp(eta))))


def prefactor(kt, my):
    return np.sqrt(my * kt / (2 * np.pi * HB2))


def supply(depth, kt=KT, my=MY):
    """Supply function in 1/nm; depth = mu - E_x."""
    return prefactor(kt, my) * fd_minus_half(np.asarray(depth) / kt)


def barrier_T(energy, ky=0.0, length=LENGTH, mx=MX, my=MY,
              alpha=0.0, my_barrier=None):
    """Rectangular barrier; alpha (1/eV) is the band nonparabolicity."""
    waves, speeds = [], []
    mb = my if my_barrier is None else my_barrier
    for edge, mass_y in ((0.0, my), (TOP, mb), (-BIAS, my)):
        e = energy - edge
        k2 = 2 * mx / HB2 * (e * (1 + alpha * e) - HB2 * ky**2 / (2 * mass_y))
        k = np.sqrt(k2 + 0j)
        waves.append(k)
        speeds.append(k / (1 + alpha * e))
    v1, vb, v3 = speeds
    phase = waves[1] * length
    den = ((v1 + v3)**2 * np.cos(phase)**2
           + (vb + v1 * v3 / vb)**2 * np.sin(phase)**2)
    return (4 * v1 * v3 / den).real


def profile(x, wall):
    """Subband edge with linear walls centred on the barrier ends."""
    h = wall / 2
    return np.interp(x, [-h, h, LENGTH - h, LENGTH + h],
                     [0, TOP, TOP, -BIAS])


def lattice_T(ex, edge, dx):
    """Transmission from the finite-difference Schroedinger equation."""
    q = 2 * MX * dx**2 / HB2
    k1 = 2 * np.arcsin(np.sqrt(q * (ex - edge[0])) / 2)
    k3 = 2 * np.arcsin(np.sqrt(q * (ex - edge[-1])) / 2)
    right, here = np.exp(1j * k3), np.ones(ex.size, complex)
    for u in edge[:0:-1]:
        right, here = here, (2 + q * (u - ex)) * here - right
    incoming = (right - here * np.exp(-1j * k1)) / (2j * np.sin(k1))
    return np.sin(k3) / np.sin(k1) / abs(incoming)**2


def strip_T(energy, edge, dx, rows, dy, bump):
    """Mode-resolved transmission of a full two-dimensional lattice strip."""
    tx, ty = HB2 / (2 * MX * dx**2), HB2 / (2 * MY * dy**2)
    n = edge.size

    def chain(size, t):
        off = np.ones(size - 1)
        return 2 * t * np.eye(size) - t * (np.diag(off, 1) + np.diag(off, -1))

    hy = chain(rows, ty)
    levels, modes = np.linalg.eigh(hy)
    ham = (np.kron(chain(n, tx) + np.diag(edge), np.eye(rows))
           + np.kron(np.eye(n), hy) + np.diag(bump.ravel()))
    mat = energy * np.eye(n * rows) - ham.astype(complex)
    widths = []
    for u, part in ((edge[0], slice(0, rows)), (edge[-1], slice(-rows, None))):
        c = 1 - (energy - levels - u) / (2 * tx)
        lam = np.where(c > 1, c - np.sqrt(np.maximum(c**2 - 1, 0)),
                       c + 1j * np.sqrt(np.maximum(1 - c**2, 0)))
        mat[part, part] += modes @ np.diag(tx * lam) @ modes.T
        widths.append(2 * tx * lam.imag)
    green = modes.T @ np.linalg.inv(mat)[-rows:, :rows] @ modes
    return widths[1][:, None] * abs(green)**2 * widths[0][None, :], levels


def energy_grid(kt):
    """Quadrature nodes and weights below and above the barrier top."""
    s = np.sqrt(TOP) * (GX + 1) / 2
    low = (s**2, s * np.sqrt(TOP) * GW)
    high = (TOP + 22.5 * kt * (GX + 1), 22.5 * kt * GW)
    return low, high


def leakage(temp=TEMP, length=LENGTH, mx=MX, my=MY, offset=0.0):
    """Tunnelling and over-barrier leakage in nA/um."""
    kt, parts = KB * temp, []
    for e, w in energy_grid(kt):
        net = (supply(MU - offset - e, kt, my)
               - supply(MU - BIAS - offset - e, kt, my))
        trans = barrier_T(e, length=length, mx=mx, my=my)
        parts.append(DEG * G0 * TO_NA_UM * np.sum(w * trans * net))
    return np.array(parts)


def resolved_leakage(alpha=0.0, my_barrier=None):
    """Double integral over k_y and total energy, no supply function."""
    kmax = np.sqrt(2 * MY * 0.9 / HB2)
    ky = (kmax * (GX + 1) / 2)[:, None]
    wk = kmax * GW / 2
    x, w = np.polynomial.legendre.leggauss(400)
    smax = np.sqrt(1.3)
    s = smax * (x + 1) / 2
    ey = HB2 * ky**2 / (2 * MY)
    energy = 2 * ey / (1 + np.sqrt(1 + 4 * alpha * ey)) + s**2
    net = expit((MU - energy) / KT) - expit((MU - BIAS - energy) / KT)
    trans = barrier_T(energy, ky, alpha=alpha, my_barrier=my_barrier)
    inner = (trans * net) @ (s * smax * w)
    return DEG * G0 * TO_NA_UM * np.sum(wk * inner) / np.pi


# Explicit sum over k_y in a wide periodic strip against the polylogarithm
wide = 2000.0
ky_sum = 2 * np.pi * np.arange(-2000, 2001) / wide
worst_supply = 0.0
for depth in (-0.25, -0.05, 0.0, 0.05, 0.09):
    counted = np.sum(expit((depth - HB2 * ky_sum**2 / (2 * MY)) / KT)) / wide
    reference = fd_polylog(-0.5, depth / KT)
    derived = prefactor(KT, MY) * reference
    worst_supply = max(worst_supply, abs(counted / derived - 1))
    assert abs(fd_minus_half(depth / KT) / reference - 1) < 1e-9
assert worst_supply < 1e-8

# Nondegenerate and degenerate limits
assert abs(fd_minus_half(-12.0) / np.exp(-12.0) - 1) < 1e-5
sommerfeld = 2 * np.sqrt(40 / np.pi) * (1 - np.pi**2 / (24 * 40**2))
assert abs(fd_minus_half(40.0) / sommerfeld - 1) < 1e-5
fermi_k = np.sqrt(2 * MY * MU / HB2)
assert abs(supply(MU, KB * 5.0) / (fermi_k / np.pi) - 1) < 1e-4

# Energy integral above the top gives the order +1/2
e_hi, w_hi = energy_grid(KT)[1]
f_half_top = fd_polylog(0.5, (MU - TOP) / KT)
assert abs(np.sum(w_hi * fd_minus_half((MU - e_hi) / KT))
           / (KT * f_half_top) - 1) < 1e-8

# Supply integrated over k_x gives the source sheet density
kx = np.linspace(-4, 4, 4001)
density_sum = DEG * np.sum(supply(MU - HB2 * kx**2 / (2 * MX))) \
    * (kx[1] - kx[0]) / (2 * np.pi)
density = DEG * MX * KT / (2 * np.pi * HB2) * np.log1p(np.exp(MU / KT))
assert abs(density_sum / density - 1) < 1e-7

# Rectangular-barrier transmission against the wave equation
dx_fine = 0.01
x_fine = np.linspace(-2, LENGTH + 2, int(round((LENGTH + 4) / dx_fine)) + 1)
e_test = np.linspace(0.01, 0.61, 60)
t_wave = lattice_T(e_test, profile(x_fine, 1e-6), dx_fine)
worst_T = np.max(abs(t_wave / barrier_T(e_test) - 1))
assert worst_T < 1e-3

# Full two-dimensional scattering: modes conserved only if y-uniform
dx_c, rows_c, e_c = 0.25, 8, 0.28
x_c = np.linspace(-1, LENGTH + 1, int(round((LENGTH + 2) / dx_c)) + 1)
edge_c = profile(x_c, 1e-6)
bump = np.zeros((x_c.size, rows_c))
t_modes, levels_c = strip_T(e_c, edge_c, dx_c, rows_c, 1.0, bump)
is_open = levels_c < e_c
t_single = lattice_T(e_c - levels_c[is_open], edge_c, dx_c)
assert is_open.sum() >= 3
assert np.allclose(np.diag(t_modes)[is_open], t_single, rtol=1e-7, atol=0)
mix_uniform = 1 - np.trace(t_modes) / t_modes.sum()
assert abs(mix_uniform) < 1e-10
bump[(x_c > 0) & (x_c < LENGTH), :rows_c // 2] = 0.05
t_rough, _ = strip_T(e_c, edge_c, dx_c, rows_c, 1.0, bump)
mix_rough = 1 - np.trace(t_rough) / t_rough.sum()
assert mix_rough > 1e-3

# Current from the supply function against the k_y-resolved double integral
tunnel, over = leakage()
total = tunnel + over
direct = resolved_leakage()
assert abs(direct / total - 1) < 1e-6
changed_mass = resolved_leakage(my_barrier=2 * MY)
assert abs(changed_mass / total - 1) > 0.02

# Hard side walls: mode sum equals supply minus f/(2W)
width = 100.0
wall_levels = HB2 * (np.pi * np.arange(1, 200) / width)**2 / (2 * MY)


def wall_supply(depth):
    depth = np.asarray(depth, float)
    return expit((depth[..., None] - wall_levels) / KT).sum(-1) / width


for depth in (-0.2, 0.03):
    expected = supply(depth) - expit(depth / KT) / (2 * width)
    assert abs(wall_supply(depth) / expected - 1) < 1e-8

narrow = smooth = 0.0
wall = 2.0
for e, w in energy_grid(KT):
    net = wall_supply(MU - e) - wall_supply(MU - BIAS - e)
    narrow += DEG * G0 * TO_NA_UM * np.sum(w * barrier_T(e) * net)
    net = supply(MU - e) - supply(MU - BIAS - e)
    smooth += DEG * G0 * TO_NA_UM * np.sum(
        w * lattice_T(e, profile(x_fine, wall), dx_fine) * net)

# Degeneracy, mean tunnelling energy and drain return current
e_lo, w_lo = energy_grid(KT)[0]
flow = w_lo * barrier_T(e_lo)
forward = np.sum(flow * supply(MU - e_lo))
mean_energy = np.sum(flow * e_lo * supply(MU - e_lo)) / forward
boltzmann = np.sum(flow * prefactor(KT, MY) * np.exp((MU - e_lo) / KT))
drain_share = np.sum(flow * supply(MU - BIAS - e_lo)) / forward
thermionic = DEG * G0 * TO_NA_UM * prefactor(KT, MY) * KT * f_half_top

# Nonparabolic band and higher subbands of a thin body (box levels)
alpha_np = 0.5
nonparabolic = resolved_leakage(alpha=alpha_np)
body, heavy = 3.0, 0.90
box_heavy = HB2 * (np.pi / body)**2 / (2 * heavy)
box_light = HB2 * (np.pi / body)**2 / (2 * MX)
second_gap, primed_gap = 3 * box_heavy, box_light - box_heavy
second = leakage(offset=second_gap).sum()
primed_a = leakage(offset=primed_gap, my=heavy).sum()
primed_b = leakage(offset=primed_gap, mx=heavy).sum()

# Scattering: mean forward speed and mean free path
mobility = 200.0                              # cm^2/(V s), rough
speed = np.sqrt(2 * KT * sc.e / (np.pi * MX * sc.m_e))
ratio = (quad(lambda u: u * np.exp(-u * u / 2), 0, 12)[0]
         / quad(lambda u: np.exp(-u * u / 2), 0, 12)[0])
assert abs(ratio * np.sqrt(KT * sc.e / (MX * sc.m_e)) / speed - 1) < 1e-8
free_path = 2 * KT * mobility * 1e-4 / speed * 1e9
gap = 1.1                                     # eV, rough

print(f"temperature {TEMP:.0f} K, kT = {KT:.5f} eV")
print(f"barrier length {LENGTH:.1f} nm, top {TOP:.2f} eV above source edge")
print(f"source Fermi level {MU:.2f} eV above edge, drain bias {BIAS:.2f} V")
print(f"masses m_x = {MX:.2f}, m_y = {MY:.2f} m0, spin x valleys = {DEG}")
print(f"source sheet density = {density * 1e14:.3e} cm^-2")
print(f"supply prefactor = {prefactor(KT, MY):.5f} nm^-1")
print("E_x (eV), eta, F_-1/2, exp(eta), N (nm^-1), T:")
for e in (0.01, 0.05, 0.15, 0.29):
    h = (MU - e) / KT
    print(f"  {e:.2f} {h:8.4f} {fd_minus_half(h):.4e} {np.exp(h):.4e}"
          f" {supply(MU - e):.4e} {barrier_T(e):.4e}")
print(f"largest relative error, k_y sum vs formula = {worst_supply:.1e}")
print(f"largest relative error, wave equation vs T = {worst_T:.1e}")
print(f"mode-changing share, y-uniform barrier = {abs(mix_uniform):.1e}")
print(f"mode-changing share, 0.05 eV step in y = {mix_rough:.3f}")
print(f"tunnelling leakage = {tunnel:.3f} nA/um")
print(f"over-barrier leakage = {over:.3f} nA/um")
print(f"total leakage = {total:.3f} nA/um = {total * 1e-3:.3e} A/m")
print(f"total from k_y-resolved double integral = {direct:.3f} nA/um")
print(f"over-barrier source current if T = 1: {thermionic:.3f} nA/um")
print(f"mean E_x of tunnelling electrons = {mean_energy:.4f} eV")
print(f"drain/source tunnelling flow ratio = {drain_share:.2e}")
print("length (nm), tunnelling, over-barrier (nA/um), tunnelling share:")
for ell in (4.0, 5.0, 6.0, 8.0, 10.0):
    a, b = leakage(length=ell)
    print(f"  {ell:4.1f} {a:.4e} {b:.4e} {a / (a + b):.4f}")
print("temperature (K), tunnelling, over-barrier (nA/um):")
for temp in (200.0, 300.0, 400.0):
    a, b = leakage(temp=temp)
    print(f"  {temp:.0f} {a:.4e} {b:.4e}")
print("Neglected effects (leakage ratios refer to the total above):")
print(f"Boltzmann/Fermi tunnelling flow ratio = {boltzmann / forward:.3f}")
print(f"barrier m_y doubled: leakage ratio = {changed_mass / total:.3f}")
print(f"nonparabolicity {alpha_np:.1f} /eV: leakage ratio = "
      f"{nonparabolic / total:.3f}")
print(f"body {body:.1f} nm with hard walls, heavy mass {heavy:.2f} m0: subband offsets "
      f"{second_gap:.3f}, {primed_gap:.3f} eV")
print(f"second subband adds {100 * second / total:.3f} %")
print(f"other valleys, heavy along y, add {100 * primed_a / total:.3f} %")
print(f"other valleys, heavy along x, add {100 * primed_b / total:.3f} %")
print(f"linear walls {wall:.1f} nm wide, barrier shortened at drain: leakage ratio = {smooth / total:.3f}")
print(f"field in drain wall = {(TOP + BIAS) / wall * 10:.2f} MV/cm")
print(f"hard side walls, width {width:.0f} nm: leakage ratio = "
      f"{narrow / total:.4f}")
print(f"mobility {mobility:.0f} cm2/Vs (rough): forward speed "
      f"{speed * 100:.3e} cm/s")
print(f"mean free path = {free_path:.2f} nm, path/(path+length) = "
      f"{free_path / (free_path + LENGTH):.3f}")
print(f"edge drop top to drain = {TOP + BIAS:.2f} eV, rough gap {gap:.1f} eV")
print("no test failed")
```

Running it gives:

```
temperature 300 K, kT = 0.02585 eV
barrier length 5.0 nm, top 0.30 eV above source edge
source Fermi level 0.05 eV above edge, drain bias 0.50 V
masses m_x = 0.20, m_y = 0.20 m0, spin x valleys = 4
source sheet density = 8.938e+12 cm^-2
supply prefactor = 0.10392 nm^-1
E_x (eV), eta, F_-1/2, exp(eta), N (nm^-1), T:
  0.01   1.5473 1.2701e+00 4.6986e+00 1.3199e-01 6.0488e-06
  0.05   0.0000 6.0490e-01 1.0000e+00 6.2861e-02 2.9264e-05
  0.15  -3.8682 2.0593e-02 2.0897e-02 2.1400e-03 4.3718e-04
  0.29  -9.2836 9.2928e-05 9.2935e-05 9.6571e-06 3.8321e-02
largest relative error, k_y sum vs formula = 2.2e-16
largest relative error, wave equation vs T = 7.4e-05
mode-changing share, y-uniform barrier = 0.0e+00
mode-changing share, 0.05 eV step in y = 0.070
tunnelling leakage = 45.369 nA/um
over-barrier leakage = 6.658 nA/um
total leakage = 52.028 nA/um = 5.203e-02 A/m
total from k_y-resolved double integral = 52.028 nA/um
over-barrier source current if T = 1: 26.278 nA/um
mean E_x of tunnelling electrons = 0.1119 eV
drain/source tunnelling flow ratio = 5.65e-09
length (nm), tunnelling, over-barrier (nA/um), tunnelling share:
   4.0 3.4208e+02 5.7981e+00 0.9833
   5.0 4.5369e+01 6.6585e+00 0.8720
   6.0 7.4455e+00 7.7073e+00 0.4914
   8.0 6.0423e-01 8.9022e+00 0.0636
  10.0 1.6102e-01 9.2342e+00 0.0171
temperature (K), tunnelling, over-barrier (nA/um):
  200 1.9680e+01 1.9463e-02
  300 4.5369e+01 6.6585e+00
  400 1.2481e+02 1.4616e+02
Neglected effects (leakage ratios refer to the total above):
Boltzmann/Fermi tunnelling flow ratio = 1.419
barrier m_y doubled: leakage ratio = 1.286
nonparabolicity 0.5 /eV: leakage ratio = 1.617
body 3.0 nm with hard walls, heavy mass 0.90 m0: subband offsets 0.139, 0.162 eV
second subband adds 0.622 %
other valleys, heavy along y, add 0.539 %
other valleys, heavy along x, add 0.034 %
linear walls 2.0 nm wide, barrier shortened at drain: leakage ratio = 2.244
field in drain wall = 4.00 MV/cm
hard side walls, width 100 nm: leakage ratio = 0.9556
mobility 200 cm2/Vs (rough): forward speed 1.203e+07 cm/s
mean free path = 8.60 nm, path/(path+length) = 0.632
edge drop top to drain = 0.80 eV, rough gap 1.1 eV
no test failed
```
